# Riccati equation for the admittance of an oxide with border traps

**Q.** A trap inside the oxide exchanges electrons with silicon. Why not put its admittance in parallel with the silicon capacitance, as one does for an interface trap?

**A.** That would require the border trap to be driven by the surface potential. Let us find what drives it.

Silicon occupies $x<0$, oxide of permittivity $\varepsilon$ fills $0<x<t$, and the gate is at $x=t$. Small signals vary as $e^{j\omega t'}$, where $t'$ is time. Let $\psi(x)$ be the signal potential relative to the silicon majority-carrier Fermi level $E_F$, which is taken as flat, with $|\psi|\ll kT/q$. A trap level $E_t$ has occupation $f$, capture rate $r_c$ and emission rate $r_e$:

$$\frac{df}{dt'}=r_c(1-f)-r_e f,\qquad \frac{r_c}{r_e}=e^{(E_F-E_t)/kT}.$$

The ratio is detailed balance with carriers in equilibrium at $E_F$. It holds for degenerate carriers too. The potential moves the level by $-q\psi(x)$, so

$$\frac{\delta r_c}{r_c}-\frac{\delta r_e}{r_e}=\frac{q\psi(x)}{kT}.$$

**Q.** But the surface carrier density follows the surface potential, and so does the capture rate. Surely that brings $\psi(0)$ back?

**A.** Linearize and see. The static state has equal opposing fluxes, $r_c(1-f_0)=r_ef_0\equiv R$. Therefore

$$j\omega\,\delta f=\delta r_c(1-f_0)-\delta r_e f_0-(r_c+r_e)\delta f
=R\left(\frac{\delta r_c}{r_c}-\frac{\delta r_e}{r_e}\right)-(r_c+r_e)\delta f .$$

A modulation that changes both rates by the same fraction cancels, because it multiplies a zero net flux. What remains is the local potential $\psi(x)$.

From $r_e=r_c(1-f_0)/f_0$ follows $r_c+r_e=r_c/f_0$. With the capture time $\tau=1/r_c$,

$$\delta f=\frac{q\psi}{kT}\,\frac{r_c(1-f_0)}{j\omega+r_c/f_0}
=\frac{q\psi}{kT}\,\frac{f_0(1-f_0)}{1+j\omega\tau f_0}.$$

The trap branch thus runs from the point $x$ in the oxide to the silicon Fermi level. It is not in parallel with the silicon capacitance.

**Q.** That is one level. Where does a continuum of energies enter?

**A.** Let $N$ be the trap density per volume and energy, constant over several $kT$ around $E_F$. Assume also that $\tau$ is constant over those energies. The signal charge density is

$$\delta\rho=-q\int N\,\delta f\,dE
=-\frac{q^2N\psi}{kT}\int\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\,dE .$$

For the Fermi function, $df_0/dE=-f_0(1-f_0)/kT$. Hence $f_0(1-f_0)\,dE=-kT\,df_0$. As energy increases, $f_0$ runs from 1 to 0; reversing the limits removes the minus sign:

$$\int\frac{f_0(1-f_0)}{1+j\omega\tau f_0}dE
=kT\int_0^1\frac{df_0}{1+j\omega\tau f_0}
=kT\,\frac{\ln(1+j\omega\tau)}{j\omega\tau}.$$

So

$$\delta\rho=-c_t\psi,\qquad c_t=q^2N\,\frac{\ln(1+j\omega\tau)}{j\omega\tau}.$$

Here $N$ is per joule. If it is given per eV, $q^2N$ becomes $qN$. The unit of $c_t$ is capacitance per volume.

This was tested by integrating the nonlinear rate equation in time for $\omega\tau=0.5$ and 5, with a level swing of $0.02\,kT$. The common modulation of the rates was either absent or proportional to $e^{1.7v}$, where $v$ is the instantaneous lowering of the level in units of $kT$. The largest relative deviation from the logarithm was $7.4\times10^{-5}$.

**Q.** How does $\tau$ depend on depth?

**A.** The electron wave decays as $e^{-\kappa x}$ under the barrier, and the rate follows its square:

$$\tau(x)=\tau_0e^{2\kappa x},\qquad \tau_0=\frac1{n_sv\sigma},\qquad \kappa=\frac{\sqrt{2m\phi}}{\hbar}.$$

Here $n_s$ is the surface carrier density, $v$ a thermal velocity, $\sigma$ a capture cross-section, $m$ the tunnelling mass and $\phi$ the barrier height. The rate counts all surface carriers, whatever the trap energy near $E_F$, so an electron may lose energy when it is captured. For levels above the silicon band edge this is an approximation, since some carriers would have to gain energy. Counting only carriers at or above the trap level lowers $G/\omega$ by about 2 % in the 100 kHz example below. This model has a uniform barrier and no thermal activation. Both assumptions will need a size.

**Q.** Now connect the slices. What admittance do you define at an inner plane, when tunnelling electrons cross that plane without being displacement current?

**A.** I define it from the displacement current alone. The field towards silicon is $+\psi'$, so

$$Y(x)=j\omega\varepsilon\frac{\psi'(x)}{\psi(x)}.$$

At an inner plane this is not the total current divided by voltage, since electrons bound for deeper traps also cross it. At the gate there are no deeper traps. If the gate exchanges no electrons with the oxide, its signal charge per area is $\varepsilon\psi'(t)$, and $Y(t)$ is the terminal admittance per area.

Poisson's equation gives $\varepsilon\psi''=-\delta\rho=c_t\psi$. Differentiating the definition,

$$\frac{dY}{dx}=j\omega\varepsilon\frac{\psi''}{\psi}-j\omega\varepsilon\left(\frac{\psi'}{\psi}\right)^2 .$$

The first term is $j\omega c_t=q^2N\ln(1+j\omega\tau)/\tau$. For the second, $Y^2/(j\omega\varepsilon)=j\omega\varepsilon(\psi'/\psi)^2$. Hence

$$\boxed{\frac{dY}{dx}=-\frac{Y^2}{j\omega\varepsilon}+\frac{q^2N\ln\!\left(1+j\omega\tau_0e^{2\kappa x}\right)}{\tau_0e^{2\kappa x}}}$$

This is a Riccati equation: first order, with a quadratic term in the unknown.

**Q.** And the starting value?

**A.** Gauss's law at the silicon surface. The silicon signal charge per area is $-C_s\psi(0)$, where $C_s$ is the silicon capacitance. The displacement in the $+x$ direction just inside the oxide equals that charge: $-\varepsilon\psi'(0)=-C_s\psi(0)$. Thus $Y(0)=j\omega C_s$.

**Q.** Does the equation reduce to something I know?

**A.** With $N=0$, divide by $-Y^2$:

$$\frac{d}{dx}\frac1Y=\frac1{j\omega\varepsilon}
\quad\Rightarrow\quad
\frac1{Y(t)}=\frac1{j\omega C_s}+\frac{t}{j\omega\varepsilon},$$

which is silicon and oxide in series. The quadratic term is therefore the series addition of oxide slices.

The opposite case has $\omega\tau\ll1$ at every depth. Then $\ln(1+j\omega\tau)/(j\omega\tau)\to1$ and $c_t\to q^2N$. With $\lambda=\sqrt{\varepsilon/(q^2N)}$, Poisson's equation is $\psi''=\psi/\lambda^2$. The solution with the required surface slope is $\psi\propto\cosh(x/\lambda)+(C_s\lambda/\varepsilon)\sinh(x/\lambda)$, so

$$Y(t)=\frac{j\omega\varepsilon}{\lambda}\,
\frac{\tanh(t/\lambda)+C_s\lambda/\varepsilon}{1+(C_s\lambda/\varepsilon)\tanh(t/\lambda)} .$$

It is purely capacitive: traps that follow without delay dissipate nothing. In an oxide several nanometres thick the exponential puts this limit out of reach, because the deepest traps are far too slow.

**Q.** Between the limits you need a computer. Can I see what a measurement senses?

**A.** Yes, for weak trapping. Put $s=\varepsilon/C_s$, the oxide thickness equivalent to the silicon capacitance. Without traps $Y_0=j\omega\varepsilon/(x+s)$. Write $Y=Y_0+\delta Y$ and keep first order in $N$:

$$\frac{d\,\delta Y}{dx}+\frac{2\,\delta Y}{x+s}=j\omega c_t .$$

Multiplying by $(x+s)^2$ makes the left side the derivative of $(x+s)^2\delta Y$. Since $\delta Y(0)=0$,

$$\delta Y(t)=j\omega\int_0^t c_t\,w^2dx,\qquad w(x)=\frac{x+s}{t+s}.$$

The weight $w$ is the fraction of the gate signal present at $x$. It enters once because the trap sees only that fraction, and once because its charge induces only that fraction at the gate.

Now let $y=\omega\tau$. Since $\ln(1+jy)=\tfrac12\ln(1+y^2)+j\arctan y$,

$$\frac{\ln(1+jy)}{jy}=\frac{\arctan y}{y}-j\,\frac{\ln(1+y^2)}{2y}.$$

With $Y=G+j\omega C$, we have $\delta Y/(j\omega)=\delta C-jG/\omega$. The first term gives the added capacitance, the second the loss:

$$\frac G\omega=q^2N\int_0^t\frac{\ln(1+y^2)}{2y}\,w^2dx .$$

**Q.** Do the active traps sit at $\omega\tau=1$?

**A.** Not on average. Depth is logarithmic in $y$: $x=[\ln y-\ln(\omega\tau_0)]/(2\kappa)$ and $dx=dy/(2\kappa y)$. So we need moments of $\ln y$. If the active depths lie well inside the oxide, the limits on $y$ may be extended to 0 and $\infty$. Define, for $-1<p<1$,

$$M(p)=\int_0^\infty y^p\,\frac{\ln(1+y^2)}{2y}\,\frac{dy}{y}
=\frac1{1-p}\int_0^\infty\frac{y^p}{1+y^2}dy .$$

The second form is integration by parts; the boundary terms vanish in this range.

For the last integral, call it $I$, put $y=e^u$, so $I=\int_{-\infty}^{\infty} e^{(p+1)u}/(1+e^{2u})\,du$. Shifting the path by $i\pi$ multiplies the integrand by $e^{2ia}$, with $a=\pi(p+1)/2$. The enclosed pole at $u=i\pi/2$ has residue $-e^{ia}/2$. Thus $I(1-e^{2ia})=-i\pi e^{ia}$, or $I=\pi/(2\sin a)=\pi/[2\cos(\pi p/2)]$, and

$$M(p)=\frac{\pi}{2(1-p)\cos(\pi p/2)} .$$

The total weight is $M(0)=\pi/2$. The first and second derivatives of $\ln M$ at $p=0$ are the mean and variance of $\ln y$: 1 and $1+\pi^2/4$. The mean is at $\omega\tau=e$, which gives the probed depth

$$x_p=\frac{1-\ln(\omega\tau_0)}{2\kappa}.$$

The average of $(x+s)^2$ is its value at the mean plus the variance of $x$. Therefore

$$\frac G\omega=\frac{\pi q^2N}{4\kappa}\,
\frac{(x_p+s)^2+(1+\pi^2/4)/(4\kappa^2)}{(t+s)^2}.$$

**Q.** Does the frequency dispersion of capacitance probe another depth?

**A.** Its mean depth is the same. Frequency enters through $y$, so the fall of $C$ per unit $\ln\omega$ has the kernel $K=-y\,d(\arctan y/y)/dy$. For $0<p<1$, two integrations by parts give

$$\int_0^\infty y^pK\frac{dy}{y}=p\int_0^\infty y^{p-2}\arctan y\,dy
=\frac{p}{1-p}\int_0^\infty\frac{y^{p-1}}{1+y^2}dy
=\frac1{1-p}\,\frac{\pi p/2}{\sin(\pi p/2)} .$$

The last step uses $I$ with $p$ replaced by $p-1$. As $K\sim y^2$ at small $y$, the result continues smoothly through $p=0$. There the total is 1, and since $\ln(z/\sin z)\simeq z^2/6$, the mean is 1 and the variance $1+\pi^2/12$. So

$$-\frac{dC}{d\ln\omega}=\frac{q^2N}{2\kappa}\,
\frac{(x_p+s)^2+(1+\pi^2/12)/(4\kappa^2)}{(t+s)^2}.$$

Apart from the small variance terms, $G/\omega$ is $\pi/2$ times this slope. That gives a consistency check on data, within this model, for weak trapping, and for an $N$ that varies slowly in depth. A steep profile shifts the ratio: at 100 kHz it is 1.61 for $N\propto e^{-x/0.3\,\mathrm{nm}}$ and 1.92 for $N\propto e^{-x/0.15\,\mathrm{nm}}$. Both laws were tested against the Riccati solution at 1 kHz, 100 kHz and 1 MHz, with $N=10^{16}$ cm⁻³ eV⁻¹ and the other parameters as in the example below. The largest relative deviation was $8\times10^{-5}$.

**Q.** Put in numbers.

**A.** Take an n-type Si/SiO₂ capacitor in accumulation at 300 K, with $t=5.0$ nm, relative permittivities 3.9 and 11.7, doping $N_d=10^{17}$ cm⁻³ and $n_s=10^{19}$ cm⁻³. Let $N=10^{19}$ cm⁻³ eV⁻¹, $\phi=3.1$ eV, $m=0.40\,m_0$, $\sigma=10^{-15}$ cm² and $v=10^7$ cm/s. Then $\kappa=5.705$ nm⁻¹, $1/(2\kappa)=0.0876$ nm and $\tau_0=1/(10^{19}\cdot10^7\cdot10^{-15})=10^{-11}$ s.

For $C_s$, let $u$ be the silicon potential in units of $kT/q$. With Boltzmann carriers the charge density is $qN_d(1-e^u)$. Multiplying Poisson's equation by the potential gradient and integrating from the bulk gives the magnitude of the surface charge,

$$Q=\sqrt{2\varepsilon_skTN_d(e^{u_s}-u_s-1)},\qquad
C_s=\frac{q}{kT}\frac{dQ}{du_s}=\frac{\varepsilon_sqN_d(e^{u_s}-1)}{Q}.$$

With $u_s=\ln(n_s/N_d)=\ln100$, $Q=0.285$ µC/cm² and $C_s=5.77$ µF/cm², hence $s=0.598$ nm.

At 100 kHz, $\omega\tau_0=6.28\times10^{-6}$ and $\ln(\omega\tau_0)=-11.98$. So $x_p=12.98\times0.0876=1.137$ nm, and $w=(1.137+0.598)/5.598=0.310$. The prefactor $\pi qN/(4\kappa)$ is 22.1 nF/cm². The weak-trapping law gives

$$\frac G\omega=22.1\times\frac{1.735^2+3.467\times0.0876^2}{5.598^2}=2.14\ \text{nF/cm}^2 .$$

The Riccati equation gives 2.015 nF/cm², or $G=1.27$ mS/cm², with $C=0.6252$ µF/cm². The capacitance falls by 2.94 nF/cm² per decade, about 0.5 % of itself. The ratio of loss to logarithmic slope is 1.576, close to $\pi/2=1.571$.

From 1 kHz to 1 MHz, $x_p$ moves from 1.54 to 0.94 nm and $G/\omega$ falls from 2.99 to 1.60 nF/cm². A lower frequency reaches deeper traps, where more of the gate signal is present.

**Q.** Why is your simple law 6 % above the full solution?

**A.** It ignores the screening by the traps themselves. Multiply Poisson's equation by $j\omega\psi^*$, integrate over the oxide and take the real part. Since $C_s$ is real,

$$G=\int_0^t\mathrm{Re}(j\omega c_t)\left|\frac{\psi(x)}{\psi(t)}\right|^2dx .$$

Now $\psi'/\psi=Y/(j\omega\varepsilon)$, whose real part is raised by the positive trap capacitance, as the first-order result shows when applied at each depth. Then $|\psi(x)/\psi(t)|=\exp(-\int_x^t\mathrm{Re}(\psi'/\psi)\,dx')$ lies below $w(x)$, and the loss drops. An engineer inverting the weak law at 100 kHz would report $9.42\times10^{18}$ instead of $10^{19}$ cm⁻³ eV⁻¹.

**Q.** How do I know that the Riccati solution itself is right?

**A.** It was tested against Poisson's equation on 2000 cells with 601 separate trap levels, the current being summed at the silicon contact. The cases were 1 kHz and 100 kHz at $N=10^{19}$, and 100 kHz at $10^{21}$ cm⁻³ eV⁻¹. The largest relative differences were $9\times10^{-8}$ in $C$ and $1.2\times10^{-7}$ in $G/\omega$. This tests the mathematics of the model, not its physical assumptions.

**Q.** Then attack the assumptions. Would a real oxide behave like this?

**A.** The thickness, barrier and mass are in the regime of thermal SiO₂ on silicon. The trap density is a rough value for a heavily damaged oxide; good oxides lie decades lower. The cross-section is a round assumption. The least secure premise is capture without thermal activation, because real oxide traps can need lattice relaxation to capture an electron. Strictly elastic exchange would be another model: the capture rate would follow the occupation of silicon states at the trap energy, levels below the silicon band edge would find no partner, and the logarithm would not result. A thermal barrier of 0.2 eV, with all else fixed, multiplies $\tau_0$ by $e^{0.2/0.02585}$. The probed depth moves 0.68 nm towards silicon, to 0.46 nm, and $G/\omega$ falls by 61 %. A depth scale based on activation-free capture would then be wrong, and so would the density drawn from it.

**Q.** What about the other contact?

**A.** Traps near the gate exchange with the gate. They respond to $\psi(x)-\psi(t)$, whose weight at distance $d$ from the gate is $d/(t+s)$ in the weak-trapping limit. With equal density, $\kappa$ and $\tau_0$ on that side, and traps assigned to the nearer electrode, $G/\omega$ rises by 47 % at 100 kHz. The rough estimate $(1.137/1.735)^2=0.43$ matches the weak-trapping limit of 43 %; the remaining few points appear only at finite trap density. The boxed equation therefore needs a gate side with few active traps.

**Q.** And the silicon and the wiring?

**A.** Confinement pushes carriers away from the surface. A triangular-well estimate with the heavy silicon mass $0.916\,m_0$ gives an extra 0.85 nm of silicon. With $\tau_0$ held fixed, $C$ falls by 4.3 % and $G/\omega$ rises by 21 %, since a larger $s$ raises $w$. This estimate is low, mainly because it keeps only one subband. With all occupied subbands, a self-consistent field, the same surface charge and a hard wall at the interface, the extra length is about 1.3 nm, $C$ falls by about 6 % and $G/\omega$ rises by about 32 %. Letting the waves penetrate the 3.1 eV barrier lowers the extra length to about 1.2 nm and the rise to about 29 %. Fermi–Dirac carriers at the same $n_s$ change $G/\omega$ by only 1.4 % for an effective density of states of $2.8\times10^{19}$ cm⁻³, or 1.2 % for $3.2\times10^{19}$ cm⁻³.

A series resistance $R_s$ changes $Y$ to $1/(1/Y+R_s)\simeq Y-Y^2R_s$. As $Y\simeq j\omega C$, it adds $\omega C^2R_s$ to $G/\omega$. For $R_s=10^{-3}$ Ω cm² this is 0.25 nF/cm² at 100 kHz, or 12 %. It grows with frequency while the trap loss shrinks. At a hundredth of the trap density it would exceed the trap signal tenfold, so it must be removed before $N$ is extracted.

**Q.** Does the bias spoil the constant $\kappa$, or the oxide?

**A.** The oxide field is 0.82 MV/cm at the silicon surface. If the oxide is neutral at flat band and all its traps fill in equilibrium with silicon, the field reaches about 1.7 MV/cm at the gate, still far below a rough breakdown field of 10 MV/cm. The barrier tilt due to the surface field raises $G/\omega$ by 2.6 %. Direct tunnelling to the gate contributes roughly $10^{-16}$ S/cm², negligible beside 1.27 mS/cm². As for energy, $\kappa\propto\sqrt\phi$, so a change of $kT$ alters $2\kappa x_p$ by about $(1.137/0.0876)\times0.02585/(2\times3.1)=0.05$, small compared with the spread of $\ln y$.

**Q.** If $N$ varies with depth, is the method lost?

**A.** No. The derivation of the Riccati equation never used a uniform $N$ in depth, so $N(x)$ may be inserted directly. The weak-trapping laws then return a local average. For the loss, its standard deviation in depth is $\sqrt{3.467}\times0.0876=0.16$ nm. Structure much finer than that is blurred. Sharp structure in energy is a different matter: it invalidates the integral that produced the logarithm, and the sum over levels must be done anew.

The numerical output gives the remaining frequencies and the sizes of the neglected effects.

## Table of computed values

```
temperature 300 K, kT/q 25.85 mV
oxide thickness 5.0 nm
relative permittivities: oxide 3.9, silicon 11.7
trap density 1.0e+19 cm^-3 eV^-1
doping 1.0e+17, surface density 1.0e+19 cm^-3
cross-section 1.0e-15 cm2, velocity 1.0e+07 cm/s
barrier 3.1 eV, oxide mass 0.40 m0
kappa 5.705 nm^-1, 1/(2 kappa) 0.0876 nm
tau0 1.00e-11 s
silicon charge 0.285 uC/cm2
silicon capacitance Cs 5.773 uF/cm2
oxide capacitance 0.6906 uF/cm2
series length s = eps/Cs 0.598 nm
no-trap total capacitance 0.61684 uF/cm2
oxide field 0.824 MV/cm
Riccati results: f, probed depth, C, G/w, weak-law G/w
     1 kHz 1.541 nm 0.63247 uF/cm2 2.985 3.239 nF/cm2
    10 kHz 1.339 nm 0.62848 uF/cm2 2.478 2.660 nF/cm2
   100 kHz 1.137 nm 0.62520 uF/cm2 2.015 2.139 nF/cm2
  1000 kHz 0.936 nm 0.62257 uF/cm2 1.596 1.674 nF/cm2
At 100 kHz:
potential weight w at probed depth 0.3100
conductance G 1.266 mS/cm2
C fall per decade, Riccati 2.944 nF/cm2
C fall per decade, weak law 3.122 nF/cm2
(G/w)/(-dC/dln w), Riccati 1.5761
density returned by weak law 9.422e+18 cm^-3 eV^-1
Neglected effects at 100 kHz: change of C, change of G/w
degenerate carriers: -0.304 %, +1.40 %
confinement (Cs only): -4.283 %, +20.64 %
barrier tilt: +0.022 %, +2.63 %
0.2 eV capture barrier: -1.064 %, -60.94 %
equal traps near gate: +0.417 %, +46.77 %
series resistance: -0.000 %, +12.19 %
Cs with degenerate carriers 5.595 uF/cm2
confinement dead layer in silicon 0.849 nm
depth shift from capture barrier -0.678 nm
assumed series resistance 1.0e-03 ohm cm2
direct-tunnelling conductance 1.2e-16 S/cm2
Largest relative test deviations:
rate equation 7.4e-05
network C 9.2e-08, G/w 1.2e-07
weak-trapping laws at 1e16 cm^-3 eV^-1: 8.0e-05
```
